# Electron counting for the cation-vacancy (111)A surface of zinc-blende crystals, part 2

The (111)A face of a zinc-blende crystal ends in cations, each with three bonds to the crystal and one dangling bond, an orbital that pointed to a neighbour which is now absent. The question is whether removing some of these cations lets the remaining electrons fill all anion dangling bonds and leave all cation dangling bonds empty.

The cation has \(v\) valence electrons and the anion \(8-v\), with \(v=3\) for III-V and \(v=2\) for II-VI crystals. Each atom gives one quarter of its valence electrons to each of its four bond directions, so the neutral share of a dangling bond is \(v/4\) on a cation and \((8-v)/4\) on an anion. Anion dangling levels are assumed to lie below cation dangling levels.

A 2x2 cell has edges twice those of the ideal, vacancy-free face and holds four surface cation sites. One vacancy per cell leaves three dangling bonds of each kind. Each remaining surface cation then supplies \(v/4\) electron to an exposed anion, which is 0.75 in a III-V crystal. For \(n\) vacancies among \(M\) cation sites, the electron excess over filled anion dangling bonds is (Theorem 2)
\[
Q=\frac{v(M-4n)}4 .
\]
It vanishes only at the vacancy fraction \(\theta=n/M=1/4\).

The cubic lattice constant is \(a\), and \(P=a/\sqrt3\) is the period of the cation-anion double layers (bilayers) along [111]. \(A\) is the area per surface cation site, \(e\) the elementary charge and \(\varepsilon_0\) the vacuum permittivity. If each atomic plane is replaced by a uniform sheet with its formal ionic charge, \(\pm ve\) per site, and there is no field outside the slab, the potential falls from one bilayer to the next by (Proposition 3)
\[
\delta V=\frac{e\,v\,P\,(1-4\theta)}{4\,\varepsilon_0A}.
\]

### Proposition 4: the number of filled bands

Counting orbitals does not yet show that the surface has an energy gap. For that, consider a slab with \(N_a\) anions per 2x2 cell. The anions of its lower face each lack one neighbour. Close each open orbital with a pseudo-hydrogen, an artificial atom with one orbital and \(v/4\) electrons. It supplies what the missing cation would have given.

**Proposition 4.** The slab with one vacancy per 2x2 cell has \(8N_a\) electrons, which fill \(4N_a\) spin-degenerate bands.

*Proof.* The ideal slab has equally many cations and anions, which together bring \(N_a[v+(8-v)]=8N_a\) electrons. The four pseudo-hydrogens add \(4\times v/4=v\). The missing cation takes away \(v\). The total is \(8N_a+v-v=8N_a\), and each band holds two electrons per cell. ∎

A simple limit shows why a gap can be expected at this filling. Describe each atom by four \(sp^3\) hybrids, one per bond direction, and keep only the coupling between two hybrids that point at each other. Every bond then gives one level below the anion hybrid energy and one above the cation hybrid energy, since coupling pushes two levels apart. Anion dangling hybrids stay at the anion energy and cation dangling hybrids at the cation energy. A pseudo-hydrogen bond likewise gives one level below the anion hybrid energy and one above it. Each anion thus contributes four levels at or below its hybrid energy, \(4N_a\) in total, and all other levels lie higher.

The couplings left out broaden these levels into bands and could close the gap. Whether they do has to be calculated.

### Test with a tight-binding slab

The calculation used slabs of five bilayers, so \(N_a=20\), with one \(s\) and three \(p\) orbitals per atom and coupling between bonded neighbours. The \(s\) and \(p\) energies were, in eV:

- III-V model: cation \(-11.5\) and \(-5.7\), anion \(-18.9\) and \(-9.0\);
- II-VI model: cation \(-8.5\) and \(-3.5\), anion \(-22.0\) and \(-10.5\).

The first set is a rough, rounded choice for GaAs; with the couplings below its bulk gap is 2.19 eV, well above the measured value of about 1.42 eV at room temperature. The second describes no named material. Both used the couplings \(V_{ss\sigma}=-1.7\), \(V_{sp\sigma}=1.8\), \(V_{pp\sigma}=2.8\) and \(V_{pp\pi}=-0.8\) eV. The pseudo-hydrogen level was \(-9.0\) eV, and its coupling to the open hybrid \(-6.0\) eV. Energies were computed on a 6x6 mesh of wave vectors.

With the vacancy both slabs have 160 electrons and 80 filled bands. The gap above them, on this mesh, is 1.39 eV in the III-V model and 4.30 eV in the II-VI model. The surface cations were then lowered by 0.065 nm, which is 80% of the distance to the anion plane. All other atoms were held fixed, and the couplings were scaled with the inverse square of the bond length. The gaps became 1.88 and 4.59 eV. In a slab of 16 bilayers the gaps for lowered cations fall to 1.84 and 4.56 eV, and by about a further 0.01 eV at 36 bilayers. This displacement was imposed and not found by minimizing an energy. It shows that the gap survives a large inward motion of the cations in this model.

The occupations of the dangling hybrids, for undisplaced atoms, show the direction of the transfer. In the III-V model the cation hybrid holds 0.21 electron, against a neutral share of 0.75, and the anion hybrid holds 1.85, against 1.25. In the II-VI model the values are 0.07 against 0.50 and 1.95 against 1.50. Part of this shift is ordinary bond polarity: the cation and anion hybrids of a bond in the middle of the slab already hold about 0.644 and 1.355 electrons in the III-V model, and 0.36 and 1.64 in the II-VI model. The dangling hybrids lie well beyond these values, in the same direction. The net charges of the atoms change by less than the counted 0.75: from the neutral ideal face to the vacancy face of the III-V model, a surface cation loses about 0.4 electron and an exposed anion gains about 0.3.

The occupations are not exactly 0 and 2, because a hybrid is not an eigenstate. Write two hybrids of one atom as \(h_i=\tfrac12(s+\sqrt3\,\mathbf u_i\cdot\mathbf p)\), where the unit vectors satisfy \(\mathbf u_1\cdot\mathbf u_2=-1/3\). With orbital energies \(E_s\) and \(E_p\),
\[
\langle h_1|H|h_2\rangle=\frac14\left(E_s+3E_p\,\mathbf u_1\cdot\mathbf u_2\right)=\frac{E_s-E_p}4 .
\]
This is not zero, so a dangling hybrid mixes with the bonds of its own atom. It also couples to hybrids of neighbouring atoms that do not point at it: with \(E_s=E_p\) at the hybrid energy, the III-V occupations are still 0.07 and 1.93. With both kinds of coupling present, one hybrid of each kind together hold 2.06 electrons in the III-V model instead of 2. The exact statement concerns the number of filled bands, and "filled" and "empty" dangling bonds are names for the states that grow out of these hybrids.

### The ideal face is metallic in the band picture

Without the vacancy the III-V slab has \(160+3=163\) electrons per 2x2 cell. An odd number cannot fill a whole number of spin-degenerate bands, so at least one band is partly filled.

The II-VI slab has 162 electrons, enough for 81 bands, and needs a further argument. Let \(\mathbf G_1\) and \(\mathbf G_2\) be the basic reciprocal vectors of the 2x2 cell. The ideal face repeats with the smaller 1x1 cell, whose reciprocal vectors are \(2\mathbf G_1\) and \(2\mathbf G_2\). At the wave vector \(\mathbf G_1/2\), the 2x2 description collects the states of four 1x1 wave vectors:
\[
\tfrac12\mathbf G_1,\quad-\tfrac12\mathbf G_1,\quad
\tfrac12\mathbf G_1+\mathbf G_2,\quad-\tfrac12\mathbf G_1+\mathbf G_2 .
\]
The first two are opposite and have equal energies by time-reversal symmetry. So do the last two, because \(-\tfrac12\mathbf G_1-\mathbf G_2\) differs from \(-\tfrac12\mathbf G_1+\mathbf G_2\) by the 1x1 reciprocal vector \(2\mathbf G_2\). All levels at this point come in pairs, and band 81 touches band 82. There is no gap at the required filling.

The calculation confirms this. The separation between the highest energy of band 81 and the lowest of band 82 is \(-0.07\) eV, so the two bands overlap slightly. These arguments hold for independent electrons and undistorted atoms. Magnetic order, strong electron repulsion or a distortion could open a gap by other means. For \(v=3\) a distortion alone needs a cell with a multiple of eight sites, since only then is the excess \(3M/4\) an even whole number.

### Worked example: GaAs(111)A

Take \(a=0.565\) nm, a rough value for GaAs, and \(v=3\). The bond length is 0.245 nm and \(P=0.326\) nm. The 1x1 cell is a rhombus with edge \(a/\sqrt2\) and an angle of 60°, so
\[
A=\frac{a^2}{2}\,\frac{\sqrt3}{2}=\frac{\sqrt3}{4}a^2=0.1382\ \text{nm}^2 .
\]
The 2x2 cell has the area \(4A=0.553\) nm². One vacancy per cell gives the density
\[
N_V=\frac1{0.553\ \text{nm}^2}=1.81\times10^{14}\ \text{cm}^{-2}.
\]
The ideal face has three excess electrons per cell, or \(3N_V=5.43\times10^{14}\) cm\(^{-2}\).

Suppose this face were forced to give up its excess. Treat the crystal as a linear medium with relative permittivity \(\varepsilon_r=13\), a rough value for GaAs, which divides the field by \(\varepsilon_r\). Proposition 3 with \(\theta=0\) gives
\[
\frac{\delta V}{\varepsilon_r}=\frac e{\varepsilon_0}\,
\frac{3\times0.326\ \text{nm}}{4\times13\times0.1382\ \text{nm}^2}=2.46\ \text{V}
\]
per bilayer. This is a field of 76 MV/cm, far above breakdown and outside the range of linear screening, so the number gives only a scale. An electron would gain more energy over one bilayer than the 1.39 eV gap of the model slab, and more than the bulk gap of GaAs. Electrons would therefore flow back to the surface, and the assumed charge could not persist through a thick crystal. With \(\theta=1/4\) the step is zero in an unstrained crystal.

### How exact must the coverage be?

Let a fraction \(f\) of the 2x2 cells lack their vacancy. Each such cell has three excess electrons. If they all leave for acceptors below the face or for another surface, Gauss's law gives the field below the face:
\[
E=\frac{e\,f\,(3N_V)}{\varepsilon_0\varepsilon_r}.
\]
For \(f=1\%\) this is 0.76 MV/cm. A rough breakdown field for GaAs is 0.4 MV/cm, and since \(E\) is proportional to \(f\), it is reached at
\[
f=1\%\times\frac{0.4}{0.76}\approx0.5\% .
\]
If the electrons stay in surface states, there is no such field. They need not stay in the faulty cells: in the tight-binding model the empty cation states form a band, and the extra electrons spread over the surrounding surface cations. The estimate therefore does not limit how many faulty cells a surface may have. Nor is the breakdown field a strict bound on the charge that can leave, since thin, heavily doped layers sustain larger fields. In equilibrium the bound is the band bending, which cannot much exceed the gap: a uniform field of 0.76 MV/cm drops 1.42 V within 19 nm, so the charge that receives the electrons must lie within a few tens of nanometres.

Doping sets a smaller scale. Let the bulk hold \(N_D=10^{17}\) cm\(^{-3}\) ionized dopants, and let the bands bend by \(\phi=0.7\) V at the surface. In a fully depleted layer of width \(W\) the field falls linearly to zero from \(eN_DW/(\varepsilon_0\varepsilon_r)\). The potential difference is half the largest field times the width:
\[
\phi=\frac{eN_DW^2}{2\varepsilon_0\varepsilon_r},
\qquad
W=\sqrt{\frac{2\varepsilon_0\varepsilon_r\phi}{eN_D}}=100\ \text{nm}.
\]
The layer holds \(N_DW=1.00\times10^{12}\) charges per cm². Compared with the excess of the ideal face, this is
\[
\frac{1.00\times10^{12}}{5.43\times10^{14}}\approx0.18\% .
\]
Doping at this level can thus balance a count that is wrong by three electrons in about one cell in 500, provided it has the right sign: acceptors take up an excess of electrons, and donors make up a deficit. It cannot stabilize a surface whose count is wrong in every cell. The charge \(N_DW\) grows as \(\sqrt{N_D}\): at \(10^{19}\) cm\(^{-3}\) the same formulas give \(1.0\times10^{13}\) cm\(^{-2}\), about 1.8%, and a surface field of 1.4 MV/cm. Full depletion is a room-temperature picture here. At 850 K the gap is narrower, and a bending of 0.7 V at \(10^{17}\) cm\(^{-3}\) acceptors would invert the surface and add mobile electrons to the charge.

Heat excites electrons across the gap. At 850 K, a rough growth temperature, \(k_BT=0.0732\) eV. With the smaller III-V model gap,
\[
\exp\left(-\frac{1.39}{2\times0.0732}\right)=7.5\times10^{-5}.
\]
This factor gives the scale of the excitation and is not a carrier density, which also needs the density of states. The bulk gap of real GaAs at 850 K is about 1.15 eV, below the model gap, and gives a factor of about \(4\times10^{-4}\), five times larger.

### The model and the real surface

The lattice constant, permittivity, doping and temperature above are ordinary for GaAs. A 2x2 surface with one gallium vacancy per cell is the accepted structure of clean GaAs(111)A over a wide range of preparation conditions. Under arsenic-rich conditions, structures with added arsenic compete with it. The tight-binding gaps should not be read as measured surface levels: the model has rough parameters, no self-consistent charge and no spin-orbit coupling, and the slab is only five bilayers thick. Real faces also have steps, domain boundaries and missing vacancies, which break the assumption of a perfect 2x2 pattern. If the electrons involved leave the surface, each percent of cells without a vacancy shifts the field by 0.76 MV/cm, as found above. A face that has been oxidized or covered by another material has new bonds, and its electrons must be counted afresh.

As a rule for judging proposed structures, \(Q=0\) is useful under stated conditions: a clean surface, weak doping on the scale just found, and anion levels well below cation levels. A structure that fails the count must keep electrons in cation orbitals or other normally empty states, leave holes in anion orbitals, or exchange charge with its surroundings. One that passes can have a gap, but its stability still depends on the supply of both elements, on relaxation and on temperature.

## Computed values

```
COUNT PER 2x2 CELL
vacancy choices tested in 2x2 and 4x2 cells: 272
dangling bonds, ideal face (cation, anion): (4, 0)
dangling bonds, one vacancy (cation, anion): (3, 3)
III-V: electrons from cation bonds 2.25, from anion bonds 3.75, sum 6
III-V: excess on ideal face 3, with vacancy 0 electrons
III-V: slab electrons, ideal 163, with vacancy 160
III-V: gap with vacancy, unrelaxed 1.39 eV, cations lowered 1.88 eV
III-V: hybrid occupation, cation 0.21 (neutral share 0.75), anion 1.85 (neutral share 1.25)
III-V: ideal face has an odd electron number: metallic bands
II-VI: electrons from cation bonds 1.50, from anion bonds 4.50, sum 6
II-VI: excess on ideal face 2, with vacancy 0 electrons
II-VI: slab electrons, ideal 162, with vacancy 160
II-VI: gap with vacancy, unrelaxed 4.30 eV, cations lowered 4.59 eV
II-VI: hybrid occupation, cation 0.07 (neutral share 0.50), anion 1.95 (neutral share 1.50)
II-VI: ideal face, band separation -0.07 eV (not positive: metallic bands)
GaAs(111)A EXAMPLE
lattice constant (rough): 0.565 nm
bond length: 0.245 nm; bilayer period: 0.326 nm
area of 1x1 cell: 0.1382 nm^2; of 2x2 cell: 0.553 nm^2
vacancy density: 1.81e+14 cm^-2
excess electrons on ideal face: 5.43e+14 cm^-2
relative permittivity (rough): 13
screened step per bilayer, no vacancy: 2.46 V
screened step per bilayer, theta=1/4: 0.00 V
LIMITS
lowering of surface cations in relaxed test: 0.065 nm
cells lacking their vacancy (chosen): 1 %
field from these cells: 0.76 MV/cm
breakdown field (rough): 0.4 MV/cm
cells lacking a vacancy that reach breakdown: 0.53 %
bulk doping (chosen): 1e+17 cm^-3; band bending: 0.7 V
depletion width: 100 nm; charge: 1.00e+12 cm^-2
cells whose count this charge can upset: 0.18 %
growth temperature (rough): 850 K; kT: 0.0732 eV
thermal factor exp(-gap/2kT), smaller III-V gap: 7.5e-05
```
